# Exchange of a Gallium 3d Electron with the Filled 3p Shell

## Question

In a calculation on a crystal such as GaN, GaAs or Ga₂O₃ one can treat the gallium 3d electrons as valence electrons and place 3s and 3p in a frozen core. This question finds the exact exchange between 3d and 3p and asks what such a partition does to a hybrid-functional calculation.

Take a single Slater determinant of orthonormal, non-relativistic central-field orbitals. The spatial orbitals are real,

$$\phi_i=R_{3p}(r)\,p_i(\Omega),\qquad \phi_d=R_{3d}(r)\,Y(\Omega),\qquad \int_0^\infty R^2r^2dr=1 .$$

Here $p_i=\sqrt{3/4\pi}\;n_i$, where $n_i$ ($i=x,y,z$) are the components of the unit vector $\mathbf n$ along $\Omega$, and $Y$ is any normalized real d harmonic. The 3p shell holds six electrons with one common radial function. Write $C=e^2/4\pi\varepsilon_0$ and define the Slater exchange integrals, which are energies, by

$$G^k=C\int_0^\infty\!\!\int_0^\infty R_{3p}(r)R_{3d}(r)\,\frac{r_<^k}{r_>^{k+1}}\,R_{3p}(r')R_{3d}(r')\,r^2r'^2\,dr\,dr',$$

where $r_<$ and $r_>$ are the smaller and the larger of $r$ and $r'$.

## (a) Which electrons contribute?

**Express the exchange energy $E_x$ of one 3d electron with the 3p shell as a sum of spatial integrals.**

**Answer.** Let $\chi_a$ be the $N$ occupied spin orbitals and $v=C/|\mathbf r-\mathbf r'|$. All electron pairs contribute equally to the mean repulsion, so we may take electrons 1 and 2 and multiply by $N(N-1)/2$. The determinant is a signed sum over permutations divided by $\sqrt{N!}$. In the expectation value, orthonormality forces electrons $3,\dots,N$ to occupy the same orbitals on both sides. The two permutations are then equal, or differ by a swap of the first two orbitals, which brings a minus sign. Each ordered choice $(a,b)$ of the first two orbitals occurs $(N-2)!$ times, and $\frac{N(N-1)}{2}\frac{(N-2)!}{N!}=\frac12$. Hence

$$\langle V\rangle=\tfrac12\sum_{a\neq b}\big[\langle ab|v|ab\rangle-\langle ab|v|ba\rangle\big].$$

Each unordered pair appears twice in the sum, which cancels the factor $\frac12$. The exchange energy of one pair is therefore $-\langle ab|v|ba\rangle$. In this integral each electron is in $\chi_a$ on one side and $\chi_b$ on the other, so the spin sum is one for parallel spins and zero for antiparallel spins. Three of the six 3p electrons are parallel to the 3d electron:

$$E_x=-\sum_{i=x,y,z}K_i,\qquad K_i=C\iint\frac{\phi_d(\mathbf r)\phi_i(\mathbf r)\,\phi_i(\mathbf r')\phi_d(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

$K_i$ is twice the electrostatic self-energy of the charge distribution $e\,\phi_d\phi_i$. It is therefore positive, and exchange lowers the energy. The direct repulsion between 3d and 3p is a separate term and is not part of $E_x$.

## (b) Angular tools

**Let $\gamma$ be the angle between $\mathbf n$ and $\mathbf n'$. Define $P_k$ by $(1-2xt+t^2)^{-1/2}=\sum_k t^kP_k(x)$. Obtain (i) the expansion of $1/|\mathbf r-\mathbf r'|$, (ii) $xP_k$ as a sum of Legendre polynomials, and (iii) the integral $\int P_L(\cos\gamma)\,Y(\Omega')\,d\Omega'$.**

**Answer.** (i) The law of cosines gives $|\mathbf r-\mathbf r'|^2=r_>^2(1-2t\cos\gamma+t^2)$ with $t=r_</r_>$, so

$$\frac1{|\mathbf r-\mathbf r'|}=\sum_{k=0}^\infty\frac{r_<^k}{r_>^{k+1}}P_k(\cos\gamma).$$

(ii) Differentiate the generating function with respect to $t$ and multiply by $1-2xt+t^2$:

$$(x-t)\sum_k t^kP_k=(1-2xt+t^2)\sum_k k\,t^{k-1}P_k .$$

Equating coefficients of $t^k$ gives $xP_k-P_{k-1}=(k+1)P_{k+1}-2kxP_k+(k-1)P_{k-1}$, that is,

$$xP_k=\frac{(k+1)P_{k+1}+kP_{k-1}}{2k+1}.$$

(iii) First take $L\neq2$. For $r'<r$ the function $1/|\mathbf r-\mathbf r'|$ satisfies Laplace's equation in $\mathbf r'$. Since this holds for every such $r$, each term $r'^LP_L(\cos\gamma)$ satisfies it separately. With $\Lambda$ the angular part of the Laplacian,

$$\nabla^2\big(r^Lf(\Omega)\big)=r^{L-2}\big[L(L+1)f+\Lambda f\big],$$

so $\Lambda P_L=-L(L+1)P_L$. A d harmonic has the form $Y=\sum_{ab}Q_{ab}n_an_b$ with $Q$ symmetric and traceless. Then $r^2Y$ has Laplacian $2\,\mathrm{tr}\,Q=0$, and $\Lambda Y=-6Y$. The sphere has no boundary, so integration by parts moves $\Lambda$ from one factor to the other. This yields $[L(L+1)-6]\int P_LY\,d\Omega'=0$, and the integral vanishes for $L\neq2$.

For $L=2$ use $P_2=\frac32\cos^2\gamma-\frac12$. The term $-\frac12$ gives nothing, because $\int n'_an'_b\,d\Omega'=\frac{4\pi}3\delta_{ab}$ and $Q$ is traceless. By isotropy,

$$\int n'_an'_bn'_cn'_d\,d\Omega'=A(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

Setting $a=b$, $c=d$ and summing gives $4\pi=(9+3+3)A$, so $A=4\pi/15$. On contraction with $Q_{ab}$ the first term vanishes and the other two are equal:

$$\int P_2(\cos\gamma)Y(\Omega')d\Omega'=\tfrac32\cdot\tfrac{4\pi}{15}\cdot2\sum_{cd}Q_{cd}n_cn_d=\tfrac{4\pi}5\,Y(\Omega).$$

Both cases are contained in

$$\int P_L(\cos\gamma)\,Y(\Omega')\,d\Omega'=\frac{4\pi}5\,\delta_{L2}\,Y(\Omega).$$

## (c) The filled shell

**Show that $E_x=-\frac25G^1-\frac9{35}G^3$ for every 3d orbital. Find the corresponding result for a filled 3s shell.**

**Answer.** Sum over the p orbitals before integrating:

$$\sum_ip_i(\Omega)p_i(\Omega')=\frac3{4\pi}\,\mathbf n\cdot\mathbf n'=\frac3{4\pi}\cos\gamma .$$

Because the radial function is common to the three orbitals, it factors out, and (i) gives $E_x=-\sum_kA_kG^k$ with

$$A_k=\frac3{4\pi}\iint Y(\Omega)\,\cos\gamma\,P_k(\cos\gamma)\,Y(\Omega')\,d\Omega\,d\Omega'.$$

Use (ii) to write $\cos\gamma\,P_k$ as single Legendre polynomials. By (iii) the $P_2$ part alone survives. If its coefficient is $a_k$, then, since $\int Y^2d\Omega=1$,

$$A_k=\frac3{4\pi}\cdot\frac{4\pi}5\,a_k=\frac35\,a_k .$$

$P_2$ arises from the $P_{k+1}$ term when $k=1$, with $a_1=\frac23$, and from the $P_{k-1}$ term when $k=3$, with $a_3=\frac37$. All other $a_k$ vanish. Hence $A_1=\frac25$, $A_3=\frac9{35}$ and

$$\boxed{E_x=-\frac25\,G^1-\frac9{35}\,G^3 .}$$

No property of $Y$ was used beyond its normalization and its d character, so the result holds for any orientation of the 3d orbital. There is no $G^0$ term because $\int Y\,p_i\,d\Omega=0$, so $\phi_d\phi_i$ carries no net charge on any sphere about the nucleus. Even $k$ are absent because a product of a d and a p harmonic is odd under inversion.

For a filled 3s shell there is one parallel-spin electron, with angular factor $1/4\pi$ in place of $(3/4\pi)\cos\gamma$. Only $k=2$ then survives, with coefficient $\frac1{4\pi}\cdot\frac{4\pi}5=\frac15$, so

$$E_x(3d,3s)=-\tfrac15\,G^2(3s,3d),$$

where $G^2(3s,3d)$ is defined with $R_{3s}$ in place of $R_{3p}$.

## (d) Why the shell must be full

**For $d_{z^2}=\sqrt{5/4\pi}\,P_2(\cos\theta)$, find the coefficients of $G^1$ and $G^3$ in each of $K_x$, $K_y$ and $K_z$.**

**Answer.** Start with $p_z=\sqrt{3/4\pi}\,P_1(\cos\theta)$. From (ii), $P_1P_2=(2P_1+3P_3)/5$, so the product of the harmonics is

$$d_{z^2}\,p_z=\frac{\sqrt{15}}{4\pi}\left[\tfrac25P_1(\cos\theta)+\tfrac35P_3(\cos\theta)\right].$$

This must be integrated with $P_k(\cos\gamma)$ over both spheres. The product does not depend on azimuth, so $P_k(\cos\gamma)$ may be replaced by its average over $\varphi'$. That average is a polynomial in $x=\cos\theta'$ which obeys the same angular equation as $P_k$,

$$(1-x^2)g''-2xg'+k(k+1)g=0 .$$

At $x=1$ this equation fixes $g'(1)$ in terms of $g(1)$, and its successive derivatives fix the higher derivatives in turn. The polynomial is therefore determined by $g(1)$ and is a multiple of $P_k(\cos\theta')$. At $\theta'=0$ we have $\gamma=\theta$, and the generating function at $x=1$ gives $P_k(1)=1$. The average is thus $P_k(\cos\theta)P_k(\cos\theta')$.

Polynomials $P_k$ of different $k$ are orthogonal by the argument in (b), since they have different eigenvalues of $\Lambda$. The coefficient of $G^k$ in $K_z$ is therefore

$$b_k=\frac{15}{16\pi^2}\,c_k^2\left(\int P_k^2\,d\Omega\right)^2,\qquad c_1=\tfrac25,\quad c_3=\tfrac35 .$$

The norms are $\int P_1^2d\Omega=4\pi/3$ and, with $P_3=(5x^3-3x)/2$,

$$\int P_3^2\,d\Omega=2\pi\cdot\tfrac14\cdot2\left(\tfrac{25}7-\tfrac{30}5+\tfrac93\right)=\frac{4\pi}7 .$$

Thus

$$b_1=15\cdot\frac4{25}\cdot\frac19=\frac4{15},\qquad b_3=15\cdot\frac9{25}\cdot\frac1{49}=\frac{27}{245}.$$

Rotation about $z$ makes $K_x=K_y$, and the three coefficients must add up to those of part (c). For $p_x$ and $p_y$ they are therefore

$$\tfrac12\left(\tfrac25-\tfrac4{15}\right)=\tfrac1{15},\qquad \tfrac12\left(\tfrac9{35}-\tfrac{27}{245}\right)=\tfrac{18}{245}.$$

The exchange of $d_{z^2}$ with $p_z$ thus differs from that with $p_x$. If a 3p electron with spin parallel to the 3d electron is missing, as can happen after core ionization, the term $K_i$ of the empty orbital drops out and the closed-shell formula no longer applies. If the missing electron has antiparallel spin, the sum is unchanged for fixed orbitals.

## (e) Numbers for a gallium ion

**A restricted Hartree–Fock calculation for the free ion Ga⁺ (3d¹⁰4s²) gives $G^1=19.725$ eV and $G^3=12.021$ eV. Evaluate $E_x$ and the three pair terms for $d_{z^2}$. Compare 3p with the neighbouring shells, whose exchange energies with a 3d electron are $-2.990$ eV (3s) and $-0.228$ eV (4s).**

**Answer.** Ga⁺ is chosen because its closed shells give spherical orbitals without averaging over an open 4p shell. The shell formula gives

$$E_x=-0.4(19.725)-0.257143(12.021)=-7.890-3.091=-10.981\ \text{eV},$$

which is $-1.759$ aJ. The $G^1$ term supplies 72% of the total.

The same quantity was computed from the exchange matrix of four-centre Coulomb integrals, which uses neither the multipole expansion nor the coefficients of part (c). It also gives $-10.981$ eV, and over the five 3d orbitals the largest difference from the formula is $1.2\times10^{-11}$ eV. This agreement tests the formula within one set of orbitals. It does not measure the accuracy of Hartree–Fock.

For $d_{z^2}$,

$$-K_z=-\tfrac4{15}(19.725)-\tfrac{27}{245}(12.021)=-6.585\ \text{eV},$$

$$-K_x=-K_y=-\tfrac1{15}(19.725)-\tfrac{18}{245}(12.021)=-2.198\ \text{eV}.$$

The three terms add up to $-10.981$ eV, although one is three times as large as each of the others.

Per parallel-spin electron, 3p contributes $-10.981/3=-3.66$ eV, against $-2.99$ eV for 3s. Most of the difference between these two shells therefore comes from the number of electrons. The mean radii are 0.0349 nm for 3s, 0.0362 nm for 3p, 0.0416 nm for 3d and 0.1241 nm for 4s. The 3s, 3p and 3d shells overlap strongly, with 3d reaching somewhat farther out, although 3d is treated as valence and the other two as core. The small 4s value is consistent with its much larger radius.

## (f) A hybrid functional with 3p in the core

**Let 1s to 3p form the core and 3d, 4s the valence. The exact exchange energies of a 3d electron with 1s, 2s and 2p are $-0.018$, $-1.282$ and $-3.719$ eV. In the local-density approximation (LDA) the core contribution, averaged over 3d, is $-10.474$ eV. A hybrid with a fraction $\alpha=0.25$ of exact exchange is used with an LDA pseudopotential. Estimate the missing shift of the 3d level.**

**Answer.** With the 3s and 3p values from part (e), the exact core–valence exchange is

$$E_x^{\rm core}=-0.018-1.282-3.719-2.990-10.981=-18.99\ \text{eV},$$

of which 3p supplies 58%. The LDA exchange potential is $v_x[n]=-C(3n/\pi)^{1/3}$. It is not linear in the density, so the core contribution has to be defined as a difference,

$$E_{\rm LDA}^{\rm core}=\int\phi_d^2\,\big(v_x[n]-v_x[n_{\rm val}]\big)\,d^3r=-10.47\ \text{eV},$$

where $n$ is the total density and $n_{\rm val}$ that of 3d and 4s.

An all-electron hybrid would contain $(1-\alpha)E_{\rm LDA}^{\rm core}+\alpha E_x^{\rm core}$. Suppose that the pseudopotential was made by subtracting the potential of the valence density alone, without a core-density correction. It then carries $E_{\rm LDA}^{\rm core}$ at full strength, whatever $\alpha$ is used later. The missing part is

$$\Delta=\alpha\big(E_x^{\rm core}-E_{\rm LDA}^{\rm core}\big)=0.25\,(-18.99+10.47)\ \text{eV}=-2.13\ \text{eV}.$$

To first order the 3d level therefore lies about 2.1 eV too high in the pseudopotential calculation, relative to an all-electron hybrid with the same $\alpha$. The 4s level misses only 0.16 eV in the same way, so relative to 4s the shift is 1.97 eV. With LDA orbitals in place of Hartree–Fock orbitals, $\Delta$ is $-2.08$ eV. The estimate holds the all-electron Ga⁺ orbitals fixed. Relaxation of the orbitals reduces the shift substantially: in a less attractive potential the filled 3d shell expands, its mutual repulsion falls, and the level moves back down. In a frozen-core model of Ga⁺ with self-consistent 3d and 4s orbitals, the mean 3d radius grows by about 0.8% and the shift falls to about 1.1 eV, roughly half the first-order value. The value of 2.1 eV is therefore a first-order measure of the missing exchange, and not the error of a self-consistent calculation. The replacement of 3d by a smoother pseudo-orbital would change it further.

The difference of $-8.52$ eV belongs to this partition and is not the LDA error in the whole exchange energy of a 3d electron. The valence part has an LDA error of its own, which is not evaluated here. Placing 3s and 3p in the valence allows the hybrid to treat their exchange with 3d explicitly. These two shells make up $13.97$ eV of the $18.99$ eV, at the cost of more electrons and sharper orbitals.

## (g) From the free ion to a material

**Judge how far the 3d–3p value can be carried over to a gallium compound. Explain why a screened hybrid with $\omega=0.11$ per bohr ($2.079$ nm⁻¹) keeps nearly all of it.**

**Answer.** The changes found for $E_x=-10.981$ eV, each with the other settings held fixed, are:

- going from Ga⁺ to Ga³⁺: $-0.109$ eV, or 1.0%;
- scalar relativity: $-0.005$ to $-0.010$ eV, depending on the scalar-relativistic scheme;
- a smaller basis set: $+0.004$ eV (at the basis limit $G^1$ is $19.726$ eV and $E_x$ keeps the digits shown);
- orbitals from an exchange-only hybrid with $\alpha=0.25$, or from exchange-only LDA, in place of Hartree–Fock orbitals: $+0.18$ eV and $+0.24$ eV, or up to 2%.

A screened hybrid leaves out the exact exchange of the long-range interaction $C\,\mathrm{erf}(\omega s)/s$, with $s=|\mathbf r-\mathbf r'|$. At the 3d mean radius $\omega r\approx0.09$, so a small-argument expansion is suitable:

$$\frac{\mathrm{erf}(\omega s)}s=\frac{2\omega}{\sqrt\pi}\left(1-\frac{\omega^2s^2}3+\dots\right),\qquad s^2=r^2+r'^2-2\,\mathbf r\cdot\mathbf r' .$$

The constant, $r^2$ and $r'^2$ terms each leave at least one factor $\int\phi_d\phi_i\,d^3r=0$. The first surviving term gives

$$E_x^{\rm long}\approx-\frac{4C\omega^3}{3\sqrt\pi}\sum_i\left|\int\phi_i\,\mathbf r\,\phi_d\,d^3r\right|^2 .$$

It is of third order in $\omega$. The full long-range integral is $-5.12$ meV, or 0.05% of $E_x$, so this screening hardly alters the 3d–3p exchange.

Gallium has formal charge $+3$ in GaN and Ga₂O₃, while its actual charge density lies between simple ionic pictures. The 1% change between the two free ions and the 2% change between functionals suggest that $E_x\approx-11$ eV is a reasonable size for these compounds, but no crystal was computed. The 3d orbital energy of $-40.7$ eV in Ga⁺ does not carry over in this way. It refers to removing an electron from a positive ion into vacuum, whereas the 3d levels of GaN and GaAs lie somewhat less than 20 eV below the valence-band edge. The crystal also breaks the assumption of pure central-field orbitals, since 3d can mix with orbitals of neighbouring atoms. The effects of that mixing, of spin–orbit splitting and of electron correlation have not been sized here. The shift of $-2.1$ eV in part (f) is accordingly a guide to the choice of core, and not a correction to be added to a computed band structure. The remaining computed values are in the numerical output.

## Numbers as computed

```
angular coefficient of G1, filled 3p: 0.400000
angular coefficient of G3, filled 3p: 0.257143
d_z2 with p_x: G1 coef 0.066667, G3 coef 0.073469, -K = -2.198 eV
d_z2 with p_y: G1 coef 0.066667, G3 coef 0.073469, -K = -2.198 eV
d_z2 with p_z: G1 coef 0.266667, G3 coef 0.110204, -K = -6.585 eV
Ga+ basis functions: 109
Ga+ virial ratio -V/T: 2.0000049
mean radius 3s: 0.0349 nm
mean radius 3p: 0.0362 nm
mean radius 3d: 0.0416 nm
mean radius 4s: 0.1241 nm
G1(3p,3d): 19.725 eV
G3(3p,3d): 12.021 eV
G1 term -(2/5)G1: -7.890 eV
G3 term -(9/35)G3: -3.091 eV
3d-3p exchange, formula: -10.9812 eV
3d-3p exchange, formula: -1.7594 aJ
3d-3p exchange, four-centre integrals: -10.9812 eV
largest difference over the five 3d: 1.2e-11 eV
G2(3s,3d): 14.948 eV
3d exchange with 1s: -0.018 eV
3d exchange with 2s: -1.282 eV
3d exchange with 2p: -3.719 eV
3d exchange with 3s: -2.990 eV
3d exchange with 3p: -10.981 eV
3d exchange with 3d (with self-term): -38.993 eV
3d exchange with 4s: -0.228 eV
3d orbital energy in Ga+: -40.687 eV
core (1s to 3p) exchange on 3d, exact: -18.989 eV
core (1s to 3p) exchange on 3d, LDA: -10.474 eV
exact minus LDA: -8.516 eV
hybrid mixing fraction: 0.25
first-order 3d shift missed by the hybrid: -2.129 eV
screening parameter: 0.11 1/bohr = 2.079 1/nm
long-range part of 3d-3p exchange: -5.12 meV
scalar-relativistic G1, G3: 19.740, 12.016 eV
change of exchange, scalar relativity: -0.005 eV
Ga3+ G1, G3: 19.914, 12.151 eV
change of exchange, Ga+ to Ga3+: -0.109 eV
change of exchange, smaller basis: +0.0035 eV
```
